# Double counting and magnetic moments in an open d shell

## Problem

A d shell holds $N_\uparrow$ spin-up and $N_\downarrow$ spin-down electrons, each number an integer from 0 to 5. Let $N=N_\uparrow+N_\downarrow$ and $M=N_\uparrow-N_\downarrow$. A Hubbard correction

$$\Delta E=E_{ee}-E_{dc}$$

is added to the local spin-density approximation (LSDA). Here $E_{ee}$ is the Hartree–Fock interaction energy of the shell, and $E_{dc}$ removes the interaction that LSDA already contains. Let $U$ be the mean repulsion of an opposite-spin pair and $U-J$ that of a same-spin pair in two different orbitals, with $U>J>0$. Two choices of $E_{dc}$ are the fully localised limit (FLL) and around mean field (AMF):

$$E_{FLL}=\frac U2N(N-1)-\frac J2\sum_\sigma N_\sigma(N_\sigma-1),$$

$$E_{AMF}=UN_\uparrow N_\downarrow+\frac25(U-J)\sum_\sigma N_\sigma^2 .$$

Find both corrections for all 36 configurations. Which choice leads to high spin, and which suppresses the moment?

For numbers, take the round model parameters $U=0.30$, $J=0.03$ hartree.

## A tempting solution

The double counting is subtracted, so it seems enough to see how $-E_{dc}$ depends on $M$ at fixed $N$. With

$$\sum_\sigma N_\sigma^2=\frac{N^2+M^2}{2},\qquad N_\uparrow N_\downarrow=\frac{N^2-M^2}{4},$$

the terms in $M^2$ are

$$-E_{FLL}\to+\frac J4M^2,\qquad -E_{AMF}\to\left[\frac U4-\frac{U-J}5\right]M^2=\frac{U+4J}{20}M^2 .$$

Both are positive. For $d^5$, going from $M=1$ to $M=5$ costs $2.880-2.700=0.180$ hartree in FLL and $3.204-2.700=0.504$ hartree in AMF. The conclusion would be that both corrections suppress moments, AMF more strongly.

## The fault

The algebra is right, but it describes only half of the correction. $E_{ee}$ also depends on $M$: turning a spin replaces opposite-spin pairs, which cost $U$ on average, by same-spin pairs, which cost $U-J$. Only the difference $E_{ee}-E_{dc}$ acts on the moment. Nor does the sign of $\Delta E$ alone settle which spin state wins, because the LSDA energy to which it is added has its own dependence on $M$.

## The right solution

**Interaction energy.** Let the occupations $n_{m\sigma}$ be diagonal in the orbitals $m=-2,\dots,2$. With direct integrals $U_{mm'}$ and exchange integrals $J_{mm'}$,

$$E_{ee}=\sum_{mm'}U_{mm'}n_{m\uparrow}n_{m'\downarrow}+\frac12\sum_\sigma\sum_{mm'}(U_{mm'}-J_{mm'})n_{m\sigma}n_{m'\sigma}.$$

The terms $m=m'$ in the second sum vanish because $U_{mm}=J_{mm}$: an electron does not repel itself. The pair averages in the problem are

$$U=\frac1{25}\sum_{mm'}U_{mm'},\qquad U-J=\frac1{20}\sum_{m\ne m'}(U_{mm'}-J_{mm'}).$$

They follow from the Slater integrals $F^0,F^2,F^4$, the radial factors of the multipole expansion of $1/r_{12}$ in Legendre polynomials $P_k(\cos\gamma)$, where $\gamma$ is the angle between the two electrons. In the direct sum both densities are spherical, so only $k=0$ survives and $\sum_{mm'}U_{mm'}=25F^0$. In the exchange sum, the addition theorem $\sum_mY_{2m}^*(1)Y_{2m}(2)=(5/4\pi)P_2(\cos\gamma)$ gives

$$\sum_{mm'}J_{mm'}=\left(\frac5{4\pi}\right)^2 8\pi^2\sum_kF^k\int_{-1}^1P_2^2P_k\,dx=\frac{25}2\sum_kF^k\int_{-1}^1P_2^2P_k\,dx .$$

From $P_2^2=\frac15P_0+\frac27P_2+\frac{18}{35}P_4$ and $\int P_k^2dx=2/(2k+1)$, the integrals are $\frac25,\frac4{35},\frac4{35}$ for $k=0,2,4$. The exchange sum is therefore $5F^0+\frac{10}7(F^2+F^4)$, and

$$U-J=\frac{25F^0-5F^0-\frac{10}7(F^2+F^4)}{20}=F^0-\frac{F^2+F^4}{14}.$$

Thus $U=F^0$ and $J=(F^2+F^4)/14$.

**What FLL subtracts.** Average $E_{ee}$ over all determinants with given $N_\uparrow,N_\downarrow$. Every orbital choice has equal weight, so each of the $N_\uparrow N_\downarrow$ opposite-spin pairs contributes $U$, and each of the $N_\sigma(N_\sigma-1)/2$ same-spin pairs contributes $U-J$:

$$\overline{E_{ee}}=UN_\uparrow N_\downarrow+(U-J)\sum_\sigma\frac{N_\sigma(N_\sigma-1)}2 .$$

The coefficient of $U$ is the total number of pairs, $N(N-1)/2$, so $\overline{E_{ee}}=E_{FLL}$. For the orbital average, therefore,

$$\overline{\Delta E}_{FLL}=0\quad\text{for all 36 configurations.}$$

The cost $+JM^2/4$ found in the tempting solution is cancelled by $-JM^2/4$ in $E_{ee}$.

**What AMF subtracts.** Evaluate $E_{ee}$ at the uniform occupations $n_{m\sigma}=N_\sigma/5$. The opposite-spin part is $25U\,N_\uparrow N_\downarrow/25$. The same-spin part is $\frac12\cdot20(U-J)N_\sigma^2/25=\frac25(U-J)N_\sigma^2$ for each spin. This is $E_{AMF}$. Subtracting it from $\overline{E_{ee}}$, the opposite-spin parts cancel:

$$\overline{\Delta E}_{AMF}=(U-J)\sum_\sigma\left[\frac{N_\sigma^2-N_\sigma}2-\frac25N_\sigma^2\right]=-\frac{U-J}2\sum_\sigma N_\sigma\left(1-\frac{N_\sigma}5\right).$$

The values of $-\overline{\Delta E}_{AMF}/(U-J)$ are:

| $N_\uparrow\backslash N_\downarrow$ | 0 | 1 | 2 | 3 | 4 | 5 |
|---|---|---|---|---|---|---|
| 0 | 0 | 0.4 | 0.6 | 0.6 | 0.4 | 0 |
| 1 | 0.4 | 0.8 | 1.0 | 1.0 | 0.8 | 0.4 |
| 2 | 0.6 | 1.0 | 1.2 | 1.2 | 1.0 | 0.6 |
| 3 | 0.6 | 1.0 | 1.2 | 1.2 | 1.0 | 0.6 |
| 4 | 0.4 | 0.8 | 1.0 | 1.0 | 0.8 | 0.4 |
| 5 | 0 | 0.4 | 0.6 | 0.6 | 0.4 | 0 |

With $\sum_\sigma N_\sigma^2=(N^2+M^2)/2$ the result becomes

$$\overline{\Delta E}_{AMF}=-\frac{U-J}2\left[N-\frac{N^2+M^2}{10}\right].$$

At fixed $N$, AMF charges $(U-J)M^2/20$ for a moment. The reason lies in its reference state. AMF lowers the energy when integer occupations differ from the uniform ones. An empty or full spin channel is already uniform and gains nothing, while a channel with two or three electrons gains most. The gain of a channel, proportional to $N_\sigma(1-N_\sigma/5)$, is concave in $N_\sigma$, so at fixed $N$ the sum falls as the two channels are pulled apart. For $d^2$, going from $(1,1)$ to $(2,0)$ raises one channel from 0.4 to 0.6 but lowers the other from 0.4 to 0, in units of $U-J$.

## Where high spin comes from

FLL, on the orbital average, neither rewards nor punishes a moment. High spin must come from LSDA, whose spin energy is modelled here by a Stoner term $-IM^2/4$ with $I>0$. The $M$-dependent totals are

$$E_{FLL}^{tot}(M)=-\frac I4M^2,\qquad E_{AMF}^{tot}(M)=\left[-\frac I4+\frac{U-J}{20}\right]M^2 .$$

FLL leaves the exchange preference of LSDA intact, so the largest moment wins. AMF weakens that preference and reverses it when the bracket is positive:

$$U>J+5I .$$

Both totals are proportional to $M^2$, so this threshold is the same for every $N$ from 2 to 8; the other fillings allow only one value of $|M|$. Below the threshold AMF still gives high spin, with a smaller energy advantage.

Take $I=0.03$ hartree. The threshold is $0.03+5\times0.03=0.18$ hartree, and $U=0.30$ hartree lies above it. For $d^5$, compare $M=5$ with $M=1$, where $M^2$ differs by 24:

- Stoner gain: $0.03\times24/4=0.180$ hartree.
- AMF penalty: $0.27\times24/20=0.324$ hartree.
- FLL total difference: $-0.180$ hartree ($-4.90$ eV), so high spin wins.
- AMF total difference: $0.324-0.180=+0.144$ hartree ($+3.92$ eV), so low spin wins.

## Individual determinants

A single determinant need not have the average energy, so its FLL correction need not vanish; it equals the deviation of $E_{ee}$ from the average. With $F^4/F^2=5/8$, the lowest $d^5$ determinant built from the complex $m$ orbitals has $\Delta E_{FLL}=-0.055$ hartree at $M=1$ (the value depends on the orbital basis; real d orbitals give $-0.062$) and zero at $M=5$, where there is only one way to fill the channel. Taken alone, this correction even leans towards low spin.

The total still favours high spin. To see why, write the FLL double counting as

$$E_{FLL}=\frac U2N(N-1)+\frac J2N-\frac J4(N^2+M^2).$$

The total for one determinant is then

$$E_{ee}-E_{FLL}-\frac I4M^2=E_{ee}+\frac{J-I}4M^2+f(N),$$

where $f(N)$ collects the terms without $M$. For $I=J$, as here, the determinants of a given $N$ are ranked by their bare interaction energy $E_{ee}$. This ranking assumes that the LSDA energy depends on $M$ alone, which is an idealisation for single determinants, whose densities are not spherical. An enumeration of all 1024 determinants in the $m$ basis finds the lowest one at maximum spin for every $N=2,\dots,8$, in agreement with Hund's first rule. For $d^5$ it lies 0.086 hartree below the best determinant of smaller moment.

In AMF the same enumeration gives $M=0$ for even $N$ and $M=1$ for odd $N$. The high-spin state of $d^5$ now lies 0.199 hartree above the lowest determinant of the $m$ basis. The gap is smallest for $d^2$ and $d^8$, at 0.027 hartree. The threshold $J+5I$ belongs to the orbital averages and should not be applied unchanged to single determinants.

## When the base functional has no spin polarisation

The contrast depends on spin-resolved double counting. Suppose instead that the base functional is spin-unpolarised, and set $N_\sigma=N/2$ in both double-counting terms. For FLL,

$$E_{FLL}^{0}=\frac U2N(N-1)-\frac J4N(N-2).$$

Subtracting this from $\overline{E_{ee}}$, which equals the spin-resolved $E_{FLL}$ above, cancels the terms in $U$:

$$\overline{\Delta E}{}^{0}_{FLL}=\frac J2N-\frac J4(N^2+M^2)+\frac J4(N^2-2N)=-\frac J4M^2 .$$

The AMF term exceeds the FLL term by $\frac{U-J}2\cdot2\cdot\frac N2\left(1-\frac N{10}\right)$, so

$$\overline{\Delta E}{}^{0}_{AMF}=-\frac J4M^2-\frac{U-J}{20}N(10-N).$$

The additional term does not depend on $M$. Both corrections now favour high spin equally, because the $M$-dependent part of the exchange energy comes from $E_{ee}$, and neither double-counting term now depends on $M$. The suppression of moments thus belongs to AMF with spin-resolved averages, not to every scheme built on a uniform reference.

## Answer and its range

With spin-resolved double counting and energies averaged over orbital choices, FLL lets the high-spin preference of LSDA stand, and AMF suppresses moments, reversing the preference when $U>J+5I$. For single determinants, FLL keeps high spin only if the Stoner term outweighs the lean of the correction towards low spin. For $d^5$ in the $m$ basis this requires $6I>0.055$ hartree, or $I$ above about 0.009 hartree, which the value used here satisfies. These statements hold for an isolated shell with integer occupations. A crystal field can favour low spin in either scheme, since high spin may require electrons in higher orbitals. Hybridisation makes the occupations fractional, and spin–orbit coupling mixes the spin channels; neither is included. The Stoner term also stands in for the full LSDA energy, so the energy differences describe this model and not a particular material. In particular, a real LSDA energy depends on which orbitals are filled as well as on $M$. For a free $3d^5$ ion this shift can be as large as the 0.055 hartree lean itself, so the bound on $I$ for single determinants holds only within the Stoner model. The numerical output lists the configurations with $N_\uparrow\ge N_\downarrow$; spin reversal gives the others.

## Computed values

```
Inputs (hartree): U=0.300 J=0.030 I=0.030
Inputs (eV): U=8.16 J=0.82
F4/F2=0.625; F2=0.2585, F4=0.1615 hartree
Mean opposite-spin pair energy: 0.3000 hartree
Mean same-spin pair energy: 0.2700 hartree
Table 1, hartree; tot = averaged dE - I M^2/4;
minFLL = lowest single-determinant dE_FLL
 N up dn M  dcFLL   dcAMF   dEFLL   dEAMF  minFLL  totFLL  totAMF
 0  0  0 0  0.0000  0.0000  0.0000  0.0000  0.0000  0.0000  0.0000
 1  1  0 1  0.0000  0.1080  0.0000 -0.1080  0.0000 -0.0075 -0.1155
 2  2  0 2  0.2700  0.4320  0.0000 -0.1620 -0.0155 -0.0300 -0.1920
 2  1  1 0  0.3000  0.5160  0.0000 -0.2160 -0.0189  0.0000 -0.2160
 3  3  0 3  0.8100  0.9720  0.0000 -0.1620 -0.0155 -0.0675 -0.2295
 3  2  1 1  0.8700  1.1400  0.0000 -0.2700 -0.0326 -0.0075 -0.2775
 4  4  0 4  1.6200  1.7280  0.0000 -0.1080  0.0000 -0.1200 -0.2280
 4  3  1 2  1.7100  1.9800  0.0000 -0.2700 -0.0309 -0.0300 -0.3000
 4  2  2 0  1.7400  2.0640  0.0000 -0.3240 -0.0412  0.0000 -0.3240
 5  5  0 5  2.7000  2.7000  0.0000  0.0000  0.0000 -0.1875 -0.1875
 5  4  1 3  2.8200  3.0360  0.0000 -0.2160 -0.0343 -0.0675 -0.2835
 5  3  2 1  2.8800  3.2040  0.0000 -0.3240 -0.0549 -0.0075 -0.3315
 6  5  1 4  4.2000  4.3080  0.0000 -0.1080  0.0000 -0.1200 -0.2280
 6  4  2 2  4.2900  4.5600  0.0000 -0.2700 -0.0309 -0.0300 -0.3000
 6  3  3 0  4.3200  4.6440  0.0000 -0.3240 -0.0412  0.0000 -0.3240
 7  5  2 3  5.9700  6.1320  0.0000 -0.1620 -0.0155 -0.0675 -0.2295
 7  4  3 1  6.0300  6.3000  0.0000 -0.2700 -0.0326 -0.0075 -0.2775
 8  5  3 2  8.0100  8.1720  0.0000 -0.1620 -0.0155 -0.0300 -0.1920
 8  4  4 0  8.0400  8.2560  0.0000 -0.2160 -0.0189  0.0000 -0.2160
 9  5  4 1 10.3200 10.4280  0.0000 -0.1080  0.0000 -0.0075 -0.1155
10  5  5 0 12.9000 12.9000  0.0000  0.0000  0.0000  0.0000  0.0000
d5, M=5 relative to M=1, orbital averages:
  AMF penalty: 0.3240 hartree = 8.82 eV
  Stoner gain: 0.1800 hartree = 4.90 eV
  FLL total difference: -0.1800 hartree = -4.90 eV
  AMF total difference: 0.1440 hartree = 3.92 eV
AMF threshold U, N=2..8: min 0.1800, max 0.1800 hartree
Table 2, lowest determinants; gap = high spin - best lower M, hartree
 N  Mhigh  M_FLL  M_AMF  gapFLL  gapAMF
 2     2      2      0  -0.0266  0.0274
 3     3      3      1  -0.0429  0.0651
 4     4      4      0  -0.0591  0.1372
 5     5      5      1  -0.0857  0.1989
 6     4      4      0  -0.0591  0.1372
 7     3      3      1  -0.0429  0.0651
 8     2      2      0  -0.0266  0.0274
```
